# Antiferromagnetic resonance gap, Zeeman splitting and spin flop in MnF2

An antiferromagnet has two sublattices, A and B, with $N$ spins of length $S$ on each. Every spin has $Z$ nearest neighbours, all on the other sublattice and arranged with inversion symmetry. The temperature is zero, and a magnetic field is applied along the easy axis $z$. The Hamiltonian is

$$\mathcal H=J\sum_{\langle ij\rangle}\mathbf S_i\cdot\mathbf S_j-D\sum_i (S_i^z)^2+g\mu_B H\sum_i S_i^z ,\qquad J,D>0 .$$

Here $H$ stands for $\mu_0H$ in tesla, spins are in units of $\hbar$, and each bond is counted once. The Zeeman term is positive because an electron's magnetic moment is opposite to its spin. The exchange and anisotropy fields, also in tesla, are defined by

$$g\mu_B H_E=ZJS,\qquad g\mu_B H_A=2DS .$$

## Part (a)

**Question.** Expand about the Néel state with spins up on A and down on B. Find the Hamiltonian to second order in boson operators, at leading order in $1/S$.

**Answer.** Let $a_i$ and $b_j$ annihilate spin deviations on A and B. To the order needed,

$$S_i^z=S-a_i^\dagger a_i,\quad S_i^+\simeq\sqrt{2S}\,a_i,\qquad S_j^z=-S+b_j^\dagger b_j,\quad S_j^+\simeq\sqrt{2S}\,b_j^\dagger .$$

On B a deviation raises $S^z$, which is why $S_j^+$ contains a creation operator. For one bond,

$$S_i^zS_j^z\simeq -S^2+S(a_i^\dagger a_i+b_j^\dagger b_j),$$
$$\tfrac12(S_i^+S_j^-+S_i^-S_j^+)\simeq S(a_ib_j+a_i^\dagger b_j^\dagger).$$

Each site belongs to $Z$ bonds, so exchange gives every deviation the energy $ZJS=g\mu_BH_E$.

With $n=a_i^\dagger a_i$, the anisotropy term is $-D(S-n)^2=-DS^2+2DSn-Dn^2$. Since $n^2=n+a_i^\dagger a_i^\dagger a_ia_i$, the last term changes the coefficient of $n$ from $2DS$ to $D(2S-1)$. This is a correction of relative order $1/S$ and is dropped here. For $S=1/2$ the full coefficient vanishes, as it must, because $(S^z)^2$ is then a constant.

The Zeeman term gives $g\mu_BH(-\sum a_i^\dagger a_i+\sum b_j^\dagger b_j)$; its constants cancel between the sublattices.

Now set $a_i=N^{-1/2}\sum_k e^{i\mathbf k\cdot\mathbf r_i}a_k$ and $b_j=N^{-1/2}\sum_k e^{-i\mathbf k\cdot\mathbf r_j}b_k$. With $\boldsymbol\delta$ running over the vectors to the neighbours,

$$\sum_{i,\delta}a_ib_{i+\delta}=\sum_k Z\gamma_k\,a_kb_k,\qquad \gamma_k=\frac1Z\sum_\delta e^{-i\mathbf k\cdot\boldsymbol\delta}.$$

Inversion symmetry makes $\gamma_k$ real. It obeys $|\gamma_k|\le1$ and $\gamma_0=1$. With $C=H_E+H_A$, and apart from a constant,

$$\frac{\mathcal H_2}{g\mu_B}=\sum_k\Big[(C-H)a_k^\dagger a_k+(C+H)b_k^\dagger b_k+H_E\gamma_k(a_kb_k+a_k^\dagger b_k^\dagger)\Big].$$

## Part (b)

**Question.** Find the magnon energies, the gap at zero field and the Zeeman splitting. State which magnon moves down in energy.

**Answer.** Measure energy in units of $g\mu_B\times1\,$T and let $\tau$ be the matching time variable, so that $i\,dX/d\tau=[X,\mathcal H_2/g\mu_B]$. The commutators needed are $[a,a^\dagger a]=a$, $[a,a^\dagger b^\dagger]=b^\dagger$, $[b^\dagger,b^\dagger b]=-b^\dagger$ and $[b^\dagger,ab]=-a$. Hence

$$i\dot a_k=(C-H)a_k+H_E\gamma_k b_k^\dagger,\qquad i\dot b_k^\dagger=-H_E\gamma_k a_k-(C+H)b_k^\dagger .$$

For a time dependence $e^{-i\omega\tau}$ the determinant must vanish:

$$(C-H-\omega)(-C-H-\omega)+H_E^2\gamma_k^2=0 .$$

With $\nu=\omega+H$ the product is $(C-\nu)(-C-\nu)=\nu^2-C^2$, so

$$\omega=-H\pm\varepsilon_k,\qquad \varepsilon_k=\sqrt{(H_E+H_A)^2-H_E^2\gamma_k^2}.$$

To read off energies we must know which root belongs to an annihilation operator. Let $\alpha=ua_k+vb_k^\dagger$ satisfy $[\alpha,\mathcal H_2/g\mu_B]=\omega\alpha$. The coefficient of $a_k$ gives $u(C-H)-vH_E\gamma_k=\omega u$, or

$$\frac vu=\frac{C-H-\omega}{H_E\gamma_k}=\frac{C\mp\varepsilon_k}{H_E\gamma_k}.$$

Because $(C-\varepsilon_k)(C+\varepsilon_k)=H_E^2\gamma_k^2$, the upper sign gives $|v/u|<1$ and the lower sign gives $|v/u|>1$. (If $\gamma_k=0$, the modes are simply $a_k$ and $b_k^\dagger$.) Since $[\alpha,\alpha^\dagger]=u^2-v^2$, the upper root is an annihilation operator, which removes energy $\varepsilon_k-H$. The lower root is a creation operator, which adds energy $\varepsilon_k+H$. The two magnon energies are therefore

$$E_k^{\mp}=g\mu_B(\varepsilon_k\mp H).$$

The smallest $\varepsilon_k$ occurs at $|\gamma_k|=1$, which includes the uniform mode $k=0$ seen in resonance:

$$\Omega=\sqrt{(H_E+H_A)^2-H_E^2}=\sqrt{2H_EH_A+H_A^2}.$$

The zero-field gap is $g\mu_B\Omega$, and the Zeeman splitting is $2g\mu_BH$.

The lower magnon has its larger amplitude on A, since $|v/u|<1$. At $k=0$ this ratio is $(C-\Omega)/H_E$, which tends to one as $H_A/H_E\to0$, so for weak anisotropy both sublattices take part with comparable amplitude. Its creation operator contains $a^\dagger$ and $b$, both of which reduce $S^z$ by one. The moments on A point against the field, so reducing their spin projection gains Zeeman energy. The other magnon raises $S^z$ by one. The linear shift does not depend on the boson expansion: the field term commutes with the rest of $\mathcal H$, so a state of total $S^z=M$ moves by $g\mu_BHM$. This argument needs the field to lie along $z$.

If $H_A\to0$ the gap closes, because a common rotation of all spins then costs nothing. For $H_A\ll H_E$ the gap is close to $\sqrt{2H_EH_A}$, far above $H_A$ itself. Precession about the easy axis tilts the sublattices out of antiparallel alignment, so the large exchange field enters together with the small anisotropy field.

## Part (c)

**Question.** Treat the sublattice moments as classical unit vectors $\mathbf m_1,\mathbf m_2$ with polar angles $\theta_1,\theta_2$. Write the energy in terms of $x=\cos\frac{\theta_1+\theta_2}2$ and $y=\cos\frac{\theta_1-\theta_2}2$. At what field does the Néel state cease to be a local minimum?

**Answer.** Moments are opposite to spins, which reverses only the Zeeman term. Dividing the energy per sublattice pair by the sublattice moment $g\mu_BS$ gives

$$E=H_E\,\mathbf m_1\cdot\mathbf m_2-\tfrac12H_A(m_{1z}^2+m_{2z}^2)-H(m_{1z}+m_{2z}).$$

The factor $\tfrac12$ arises because $DS^2/(g\mu_BS)=H_A/2$. Two sublattice vectors suffice for the ground state: every site has $Z$ bonds, so the lattice energy is $N$ times the average of $E$ over bonds, and it cannot be lower than $N$ times the minimum of $E$.

For given polar angles, exchange is lowest when the azimuths are opposite. Then $\mathbf m_1\cdot\mathbf m_2=\cos(\theta_1+\theta_2)=2x^2-1$. Further,

$$\cos\theta_1+\cos\theta_2=2xy,\qquad \cos\theta_1\cos\theta_2=x^2+y^2-1,$$
$$\cos^2\theta_1+\cos^2\theta_2=(2xy)^2-2(x^2+y^2-1).$$

Substitution gives

$$E=-H_E-H_A+(2H_E+H_A)x^2+H_Ay^2-2H_Ax^2y^2-2Hxy .$$

The allowed region is $|x|\le y\le1$, because $\sin\theta_1\sin\theta_2=y^2-x^2\ge0$.

The Néel state is $x=y=0$. Near it the quartic term is negligible, and the quadratic form is positive if and only if $H^2<H_A(2H_E+H_A)$. The limit is

$$H_c=\sqrt{2H_EH_A+H_A^2}=\Omega .$$

The unstable direction has $y/x=\sqrt{(2H_E+H_A)/H_A}>1$, so it lies in the allowed region.

This is the field at which the lower magnon energy reaches zero. Beyond it the frequency is still real, but creating a magnon lowers the energy, so damping that can change the total $S^z$ drives the system away from the Néel state. $\mathcal H$ itself conserves $S^z$ and cannot create this magnon alone.

## Part (d)

**Question.** Find the equilibrium field at which the Néel state stops being the lowest state, and describe the state that replaces it. Is this field the same as $H_c$?

**Answer.** Take $H>0$. Changing $x$ to $-x$ affects only the Zeeman term, so the minimum has $x\ge0$. Fix $p=xy$ and put $w=y^2$, with $p\le w\le1$. The part of $E$ that varies with $w$ is

$$f(w)=\frac{(2H_E+H_A)p^2}{w}+H_Aw .$$

It decreases up to $w_*=pH_c/H_A$, where $f=2H_cp$, and increases afterwards. Since $H_c>H_A$, $w_*\ge p$.

- If $w_*\le1$, the best energy for this $p$, relative to the Néel state, is $2(H_c-H)p-2H_Ap^2$. This is concave in $p$, so its minimum lies at an end of the interval: at $p=0$, the Néel state, or at $w_*=1$, where $y=1$.
- If $w_*>1$, the best choice is $w=1$, again $y=1$.

The global minimum is therefore either the Néel state or a state with $\theta_1=\theta_2=\theta$. For the latter let $c=\cos\theta$. Setting $y=1$, $x=c$ gives

$$E-E_{\text{Néel}}=H_A+(2H_E-H_A)c^2-2Hc .$$

The Néel state is lowest as long as this is positive for every $0<c\le1$, that is, as long as

$$H<\tfrac12\left[\frac{H_A}{c}+(2H_E-H_A)c\right]\quad\text{for all such }c .$$

If $H_A<H_E$, the bracket is smallest at $c_*=\sqrt{H_A/(2H_E-H_A)}<1$, and the equilibrium spin-flop field is

$$H_{SF}=\sqrt{H_A(2H_E-H_A)}=\sqrt{2H_EH_A-H_A^2}.$$

Above it, minimising over $c$ gives $\cos\theta=H/(2H_E-H_A)$ until this reaches one. Just above $H_{SF}$, where $\cos\theta=c_*$, the moments lie nearly perpendicular to the field when $H_A\ll H_E$, canted slightly towards it. The flop sacrifices anisotropy energy but lets the moments cant and gain Zeeman energy; in the Néel state the net moment is zero.

If $H_A\ge H_E$, the bracket decreases all the way to $c=1$. The moments then jump directly to full alignment at $H=H_E$, and there is no flopped phase.

The equilibrium field is not $H_c$. Their ratio is

$$\frac{H_{SF}}{H_c}=\sqrt{\frac{2H_E-H_A}{2H_E+H_A}}\simeq1-\frac{H_A}{2H_E},$$

where the last form holds for $H_A\ll H_E$. Between the two fields the Néel state is metastable.

## Part (e)

**Question.** Let $H_A<H_E$. Down to what field does the flopped state remain locally stable when the field is reduced? How is this limit related to $H_{SF}$ and $H_c$?

**Answer.** Set $\theta_1=\theta+\delta$ and $\theta_2=\theta-\delta$. Then $x=c$ is unchanged and $y=\cos\delta$, so $y^2\simeq1-\delta^2$ and $y\simeq1-\delta^2/2$. The energy changes by

$$\Delta E=\delta^2\left[-H_A+2H_Ac^2+Hc\right]=\delta^2\left[(2H_E+H_A)c^2-H_A\right],$$

where $H=(2H_E-H_A)c$ was used.

The other small displacements do not produce an instability. A change of $x$ has the positive coefficient $2H_E-H_A$, a departure from opposite azimuths costs exchange energy, and a common rotation about $z$ costs nothing. Terms mixing these with $\delta$ are of third order or higher. Stability thus requires $c^2>H_A/(2H_E+H_A)$, or

$$H>H_{low}=(2H_E-H_A)\sqrt{\frac{H_A}{2H_E+H_A}} .$$

Multiplication gives $H_{low}H_c=H_A(2H_E-H_A)=H_{SF}^2$. The equilibrium field is the geometric mean of the two stability limits, and $H_{low}<H_{SF}<H_c$. Within this model hysteresis is confined to the interval from $H_{low}$ to $H_c$.

For strong anisotropy the distinction is large: $H_E=10$ T and $H_A=4$ T give $H_{low}=6.5$ T, $H_{SF}=8.0$ T and $H_c=9.8$ T.

## Part (f)

**Question.** Replace the single-ion anisotropy by a two-ion term, $+H_Am_{1z}m_{2z}$ in $E$. What happens to the gap and to the equilibrium flop field?

**Answer.** In the spin Hamiltonian this is an extra coupling of $S_i^zS_j^z$ on each bond. By the bond expansion in part (a), it adds $H_A$ to the energy of each deviation and nothing to the coupling $a_ib_j$. The quadratic Hamiltonian, and hence the gap, is unchanged.

In the classical energy the new term is $H_A(x^2+y^2-1)$, so

$$E=-H_E-H_A+(2H_E+H_A)x^2+H_Ay^2-2Hxy .$$

The quartic term has gone. For $x,y\ge0$ the two squares sum to at least $2H_cxy$, so $E-E_{\text{Néel}}\ge2(H_c-H)xy$. The Néel state is therefore the lowest state up to $H_c$, where it also becomes unstable. The flopped state has $y=1$ and $x=c=H/(2H_E+H_A)$. The displacement of part (e) now gives $\Delta E=\delta^2\left[H^2/(2H_E+H_A)-H_A\right]$, which is positive only above $H_c$. For this anisotropy $H_{low}=H_{SF}=H_c=\Omega$, and there is no interval of metastability. This coincidence belongs to classical spins. Zero-point fluctuations place the flop slightly below the gap: at order $1/S$, for $S=5/2$ on a body-centred cubic lattice with the fields of part (g), by about 0.01 T.

Resonance at small field thus fixes $\Omega$, but does not by itself fix the equilibrium flop field. The form of the anisotropy is needed as well. The result of this part holds for a coupling between the sublattices. A two-ion coupling of $S^z$ components within a sublattice contributes $-\tfrac12H_A(m_{1z}^2+m_{2z}^2)$ to $E$ and so gives the fields of parts (d) and (e).

## Part (g)

**Question.** For MnF$_2$ take the rough values $H_E=53$ T, $H_A=0.8$ T and $g=2$. Find the resonance gap, the two mode frequencies at 9 T and the characteristic fields. Which of these results can be trusted for the real crystal?

**Answer.** In MnF$_2$ the eight neighbours on the other sublattice lie at 3.82 Å, while the two nearest Mn neighbours, 3.31 Å away along $c$, belong to the same sublattice. Isotropic exchange within a sublattice adds only a constant to $E$ and nothing to the uniform mode, so it leaves the $k=0$ results below unchanged, but $\varepsilon_k$ of part (b) is not the dispersion of the crystal. The gap in field units is

$$\Omega=\sqrt{2(53)(0.8)+(0.8)^2}\ \text{T}=\sqrt{84.8+0.64}\ \text{T}=9.243\ \text{T}.$$

With $g\mu_B/h=27.992$ GHz/T, this is 258.7 GHz, or 1.070 meV. At $H=9$ T the modes are

$$f_-=27.992\,(9.243-9)\ \text{GHz}=6.8\ \text{GHz},$$
$$f_+=27.992\,(9.243+9)\ \text{GHz}=510.7\ \text{GHz}.$$

Their splitting is $2(27.992)(9)=503.9$ GHz.

For single-ion anisotropy,

$$H_{SF}=\sqrt{84.8-0.64}\ \text{T}=9.174\ \text{T},\qquad H_{low}=105.2\sqrt{\frac{0.8}{106.8}}\ \text{T}=9.105\ \text{T}.$$

The Néel state is stable up to $H_c=9.243$ T, so the hysteresis interval is at most 0.138 T wide. At 9 T the model is still below $H_{low}$, and the Néel modes are the appropriate ones. Just above $H_{SF}$, $\cos\theta=9.174/105.2=0.0872$: the moments are canted by $5.0^\circ$ out of the plane perpendicular to the field, and the net moment jumps from zero to about 9% of saturation. The model omits demagnetising fields. In MnF$_2$, $\mu_0M$ at saturation is about 1.5 T, so the jump is about 0.13 T. In a finite sample the flop then spreads over a range of applied field equal to this jump times the demagnetising factor: about 0.04 T for a sphere and 0.13 T for a plate normal to the field, comparable to the hysteresis interval. With the inter-sublattice two-ion anisotropy of part (f) the equilibrium flop would instead be at 9.243 T. Neither case matches the crystal exactly. Point dipoles of $5\mu_B$ on the Mn sites ($a=4.873$ Å, $c=3.31$ Å) give an anisotropy field of about 0.83 T. This total does not depend on the shape of the sample, but its division does, because each sublattice taken alone is magnetised. Summed over a sphere, 0.55 T acts within a sublattice and 0.29 T between sublattices; in a needle along $c$ nearly all of it acts within a sublattice, and in a thin plate normal to $c$ nearly all of it acts between them. Scaled to $H_A=0.8$ T, the division for a sphere puts the crossing of the two uniform states of a sphere at about 9.20 T, between the two cases. With the same parameters a needle along the field, where internal and applied fields coincide, flops at about 9.18 T. In a sphere the mixed state begins at that field, and 9.20 T lies near the middle of its 0.04 T range.

The second decimal is needed to separate the fields within the model; neither it nor the third is a prediction for the crystal. If $H_E$ lies between 52.5 and 53.5 T and $H_A$ between 0.75 and 0.85 T, the gap field lies between 8.91 and 9.57 T. This spread exceeds the whole hysteresis interval. It covers rounding only. If the anisotropy is of single-ion form, the correction dropped in part (a) changes $H_A$ by the fraction $1/(2S)$, which is 20% for the $S=5/2$ of Mn$^{2+}$ and about 10% in the gap. $H_E$ and $H_A$ must therefore be read as effective fields that already absorb such corrections. The inputs support a flop near 9 T, a zero-field resonance near 260 GHz and, for $g=2$, a splitting of about 56 GHz per tesla while the Néel state persists.

They do not support a value for the lower mode at 9 T. That frequency is a small difference between two nearly equal fields, and at the low end of the range 9 T already exceeds $H_c$.

The numerical check compares the spectrum with linearised torques on a lattice and with large quantum spins, and tests the transition fields by minimising the energy over the directions of the two sublattice vectors and by numerical curvatures.

## Computed results

```
MnF2 model, rough two-figure inputs
exchange field HE               53 T
anisotropy field HA             0.8 T
g factor                        2.0
frequency per field g muB/h     27.992 GHz/T
gap = Neel stability limit Hc   9.243 T
gap frequency                   258.7 GHz
gap energy                      1.070 meV
shortened gap sqrt(2 HE HA)     9.209 T
Branches in the Neel state: lower, upper, splitting
  H = 0 T: 258.7, 258.7, 0.0 GHz
  H = 3 T: 174.8, 342.7, 168.0 GHz
  H = 6 T: 90.8, 426.7, 335.9 GHz
  H = 9 T: 6.8, 510.7, 503.9 GHz
flop state stable above H_low   9.105 T
equilibrium flop, single-ion    9.174 T
equilibrium flop, two-ion       9.243 T
hysteresis width Hc - H_low     0.138 T
cos(theta) just above H_SF      0.0872
canting out of the plane        5.00 degrees
Rounding range: HE 52.5 to 53.5 T, HA 0.75 to 0.85 T
  smallest gap field            8.91 T
  largest gap field             9.57 T
Checks at H = 5 T
  lower mode, formula           4.2434 T
  lower mode, lattice torque    4.2434 T
  lower mode, quantum spins     4.2434 T
  upper mode, formula           14.2434 T
  upper mode, quantum spins     14.2434 T
Strong anisotropy: HE = 10 T, HA = 4 T
  H_low                         6.532 T
  H_SF                          8.000 T
  Hc                            9.798 T
```
